**Stability of a selectively oxidizing alloy front: numerical test**

The program tests the growth rate s = (v − Dgk²) k [√(1 + (gk/2)²) − gk/2] and the stability condition Γk² > G = (1 − N_e)v/D. Here k is the ripple wavenumber, v the recession speed, D the solute diffusivity, N_e the solute fraction at a flat interface, G the solute gradient there, Γ the capillary length and g = Γ/(1 − N_e). It integrates the nonlinear two-dimensional moving-boundary problem and asserts that the measured rates of three steady fronts agree with the formula within 0.5 %, with decay only above the threshold. For a decelerating front it asserts the recession law, the accumulated growth and the time at which growth ends; the simulated logarithmic gain is 0.4798 against 0.4880 from the instantaneous rate, a difference expected because that rate neglects the delay of the solute field. Further assertions cover the inventory of the non-oxidizing metal, the capillary shift from the energy of an oxide cylinder, the fastest ripple at 10⁵ s and its logarithmic gain from then until its growth ends. For the model alloy the output gives a critical wavelength of 0.211 µm and a fastest-growing wavelength of 0.366 µm after 10⁵ s.

## Check in Python

```python
"""
Linear stability of a selectively oxidizing alloy front under solute control.

Result under test: a ripple of wavenumber k on the metal/oxide interface has
    s = (v - D*g*k^2) * k * (sqrt(1 + (g*k/2)^2) - g*k/2),
    stable if and only if Gamma*k^2 > G = (1 - Ne)*v/D.
N: mole fraction of the oxidizing solute B; N0: bulk value; Ne: value at a
flat interface; D: diffusivity; v: recession speed of the flat front;
G: solute gradient at the flat front; Gamma: capillary length in
N_interface = Ne + Gamma*curvature (positive for oxide bulging into metal);
g = Gamma/(1 - Ne). Flat recession depth: 2*gamma*sqrt(D*t).
The independent check integrates the nonlinear 2D moving-boundary problem.
"""
import numpy as np
from scipy.constants import R as GAS_CONSTANT
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, erfcx


def growth_rate(k, v, D, g):
    return (v - D*g*k**2)*k*(np.sqrt(1 + (g*k/2)**2) - g*k/2)


def recession_constant(N0, Ne):
    omega = (N0 - Ne)/(1 - Ne)
    return brentq(lambda y: np.sqrt(np.pi)*y*erfcx(y) - omega, 1e-12, 20,
                  xtol=1e-14)


def chebyshev(n, length):
    """Depth nodes from 0 to length and the first-derivative matrix."""
    j = np.arange(n + 1)
    x = np.cos(np.pi*j/n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c = c*(-1.0)**j
    dx = x[:, None] - x[None, :]
    mat = np.outer(c, 1/c)/(dx + np.eye(n + 1))
    mat -= np.diag(mat.sum(axis=1))
    return length*(1 - x)/2, -2/length*mat


def simulate(profile, Ne, Gamma, length, times, amplitude=1e-4):
    """Nonlinear front with D = 1 and ripple wavenumber 1.
    Returns mean front displacement and amplitude of the ripple."""
    nx, nz = 8, 48
    depth, dz = chebyshev(nz, length)
    dzz = dz @ dz
    wave = np.fft.fftfreq(nx, 1/nx)
    wave_odd = wave.copy()
    wave_odd[nx//2] = 0
    unit = np.fft.fft(np.eye(nx), axis=0)
    dx1 = np.fft.ifft(1j*wave_odd[:, None]*unit, axis=0).real
    dx2 = np.fft.ifft(-wave[:, None]**2*unit, axis=0).real
    x = 2*np.pi*np.arange(nx)/nx
    base = profile(depth)
    far_value = base[-1]

    def rhs(t, y):
        h = y[:nx]
        hx, hxx = dx1 @ h, dx2 @ h
        slope = 1 + hx**2
        U = np.empty((nx, nz + 1))
        U[:, 1:-1] = y[nx:].reshape(nx, nz - 1)
        U[:, 0] = Ne - Gamma*hxx/slope**1.5
        U[:, -1] = far_value
        Uz, Uzz = U @ dz.T, U @ dzz.T
        Ux, Uxx, Uxz = dx1 @ U, dx2 @ U, dx1 @ Uz
        # conservation of the non-oxidizing metal at the moving front
        ht = (slope*Uz[:, 0] - hx*Ux[:, 0])/(1 - U[:, 0])
        Ut = (slope[:, None]*Uzz + Uxx - 2*hx[:, None]*Uxz
              + (ht - hxx)[:, None]*Uz)
        return np.concatenate([ht, Ut[:, 1:-1].ravel()])

    def jacobian(t, y):
        f0, step = rhs(t, y), 1e-6
        jac = np.empty((y.size, y.size))
        for i in range(y.size):
            shifted = y.copy()
            shifted[i] += step
            jac[:, i] = (rhs(t, shifted) - f0)/step
        return jac

    h0 = amplitude*np.cos(x)
    U0 = base[None, :] + Gamma*h0[:, None]*np.exp(-depth)[None, :]
    y0 = np.concatenate([h0, U0[:, 1:-1].ravel()])
    sol = solve_ivp(rhs, (times[0], times[-1]), y0, method="BDF",
                    t_eval=times, jac=jacobian, rtol=1e-8, atol=1e-11)
    assert sol.success
    h = sol.y[:nx]
    return h.mean(axis=0), 2/nx*(np.cos(x) @ h)


# ---- steady fronts: growth rate on both sides of the threshold ----
v_test, Ne_test = 0.5, 0.1
steady = []
for Gamma_test in (0.0, 0.2, 0.7):
    times = np.linspace(0, 14, 29)
    _, ripple = simulate(
        lambda z: 1 - (1 - Ne_test)*np.exp(-v_test*z),
        Ne_test, Gamma_test, 30.0, times)
    measured = np.log(ripple[-1]/ripple[18])/(times[-1] - times[18])
    formula = growth_rate(1.0, v_test, 1.0, Gamma_test/(1 - Ne_test))
    steady.append((Gamma_test, measured, formula))
    assert abs(measured/formula - 1) < 5e-3, (measured, formula)
    gradient = (1 - Ne_test)*v_test
    assert (measured < 0) == (Gamma_test > gradient)

# ---- decelerating front: recession law, growth, and end of growth ----
N0_test, Gamma_test = 0.64, 0.045
g_test = Gamma_test/(1 - Ne_test)
gam_test = recession_constant(N0_test, Ne_test)
t0 = 60.0
times = np.linspace(t0, 200, 141)
mean, ripple = simulate(
    lambda z: N0_test - (N0_test - Ne_test)
    * erfc(gam_test + z/(2*np.sqrt(t0)))/erfc(gam_test),
    Ne_test, Gamma_test, 90.0, times)
depth_formula = 2*gam_test*(np.sqrt(times[-1]) - np.sqrt(t0))
assert abs(mean[-1]/depth_formula - 1) < 1e-3
i1, i2 = 15, 70
gain_sim = np.log(ripple[i2]/ripple[i1])
gain_th = quad(lambda t: growth_rate(1.0, gam_test/np.sqrt(t), 1.0, g_test),
               times[i1], times[i2])[0]
# the instantaneous rate neglects terms of relative order 1/(k^2 D t)
assert abs(gain_sim/gain_th - 1) < 0.05, (gain_sim, gain_th)
window = (times > 115) & (times < 175)
fit = np.polynomial.Polynomial.fit(times[window], np.log(ripple[window]), 4)
t_peak = minimize_scalar(lambda t: -fit(t), bounds=(116, 174),
                         method="bounded").x
t_stop_test = gam_test**2/g_test**2
assert abs(t_peak/t_stop_test - 1) < 0.02, (t_peak, t_stop_test)

# ---- worked example with round model parameters, SI units ----
D, T, N0, Ne = 1e-15, 1300.0, 0.20, 0.01
sigma, V_ox, t = 1.0, 1.5e-5, 1e5
omega = (N0 - Ne)/(1 - Ne)
gam = recession_constant(N0, Ne)
diff_length = np.sqrt(D*t)
recession = 2*gam*diff_length
v = gam*np.sqrt(D/t)
G = (1 - Ne)*v/D
Gamma = Ne*V_ox*sigma/(GAS_CONSTANT*T)
g = Gamma/(1 - Ne)
k_c = np.sqrt(G/Gamma)
lam_c = 2*np.pi/k_c
k_m = k_c/np.sqrt(3)
lam_m = 2*np.pi/k_m
s_m = 2*v*k_c/(3*np.sqrt(3))

# inventory of the non-oxidizing metal: enrichment equals swept content
enrichment = diff_length*quad(
    lambda y: (N0 - Ne)*erfc(gam + y/2)/erfc(gam), 0, 30)[0]
assert abs(enrichment/((1 - N0)*recession) - 1) < 1e-7

# capillary shift from the stationary free energy of an oxide cylinder
radius = 1e-6


def energy_slope(N):
    def energy(r):
        drive = GAS_CONSTANT*T*np.log(N/Ne)/V_ox
        return 2*np.pi*r*sigma - np.pi*r**2*drive
    dr = 1e-3*radius
    return (energy(radius + dr) - energy(radius - dr))/(2*dr)


N_curved = brentq(energy_slope, Ne, 1.1*Ne, xtol=1e-15)
Gamma_energy = (N_curved - Ne)*radius
assert abs(Gamma_energy/Gamma - 1) < 2e-3  # finite-curvature correction

# fastest mode of the full growth rate against the small-g*k result
best = minimize_scalar(lambda u: -growth_rate(u*k_c, v, D, g)/(v*k_c),
                       bounds=(0.05, 0.99), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x*k_c/k_m - 1) < 1e-3
assert abs(-best.fun*v*k_c/s_m - 1) < 1e-3

# end of growth and logarithmic gain of the presently fastest wave
t_stop = gam**2/(D*g**2*k_m**4)
gain = (k_m*2*gam*np.sqrt(D)*(np.sqrt(t_stop) - np.sqrt(t))
        - D*g*k_m**3*(t_stop - t))
gain_quad = quad(lambda u: t*growth_rate(k_m, gam*np.sqrt(D/(u*t)), D, g),
                 1, t_stop/t)[0]
assert abs(gain/gain_quad - 1) < 2e-3


def critical_wavelength(time, Ne_value):
    y = recession_constant(N0, Ne_value)
    grad = (1 - Ne_value)*y/np.sqrt(D*time)
    return 2*np.pi*np.sqrt(Ne_value*V_ox*sigma/(GAS_CONSTANT*T)/grad)


ratio_16 = critical_wavelength(16*t, Ne)/critical_wavelength(t, Ne)
lam_c_small = critical_wavelength(t, Ne/10)

print("Nonlinear steady-front test (D = 1, k = 1, dimensionless)")
print(f"  v = {v_test}, Ne = {Ne_test}, G = {(1-Ne_test)*v_test:.3f}")
for Gam, measured, formula in steady:
    print(f"  Gamma = {Gam:.1f}: s simulated {measured:.5f}, "
          f"formula {formula:.5f}")
print("Nonlinear decelerating-front test (D = 1, k = 1, dimensionless)")
print(f"  N0 = {N0_test}, Ne = {Ne_test}, Gamma = {Gamma_test}, "
      f"gamma = {gam_test:.5f}")
print(f"  recession from t = {times[0]:.0f} to {times[-1]:.0f}: "
      f"simulated {mean[-1]:.5f}, formula {depth_formula:.5f}")
print(f"  log gain from t = {times[i1]:.0f} to {times[i2]:.0f}: "
      f"simulated {gain_sim:.4f}, formula {gain_th:.4f}")
print(f"  end of growth: simulated t = {t_peak:.2f}, "
      f"formula t = {t_stop_test:.2f}")
print("Worked example, model alloy")
print(f"  D = {D:.1e} m^2/s, T = {T:.0f} K, time t = {t:.1e} s")
print(f"  N0 = {N0:.2f}, Ne = {Ne:.2f}")
print(f"  sigma = {sigma:.1f} J/m^2, V_ox = {V_ox:.2e} m^3/mol")
print(f"  supersaturation (N0-Ne)/(1-Ne) = {omega:.5f}")
print(f"  recession constant gamma = {gam:.5f}")
print(f"  diffusion length sqrt(D t) = {diff_length:.3e} m")
print(f"  recession depth = {recession:.4e} m")
print(f"  recession speed v = {v:.4e} m/s")
print(f"  solute gradient G = {G:.4e} 1/m")
print(f"  capillary length Gamma = {Gamma:.4e} m")
print(f"  Gamma from cylinder energy (radius {radius:.0e} m) = "
      f"{Gamma_energy:.4e} m")
print(f"  g = {g:.4e} m, g*k_c = {g*k_c:.3e}")
print(f"  critical wavenumber k_c = {k_c:.4e} 1/m")
print(f"  critical wavelength = {lam_c:.4e} m = {lam_c*1e6:.4f} um")
print(f"  fastest wavenumber k_m = {k_m:.4e} 1/m")
print(f"  fastest wavelength = {lam_m:.4e} m = {lam_m*1e6:.4f} um")
print(f"  largest growth rate = {s_m:.4e} 1/s")
print(f"  e-folding time = {1/s_m:.4e} s = {1/s_m/3600:.3f} h")
print(f"  rate at k_m without capillarity = {v*k_m:.4e} 1/s")
print(f"  k_m^2 D t = {k_m**2*D*t:.3e}, s_m t = {s_m*t:.2f}")
for lam in (1e-7, 2e-7, 4e-7, 1e-6):
    rate = growth_rate(2*np.pi/lam, v, D, g)
    print(f"  growth rate at wavelength {lam:.1e} m = {rate:.4e} 1/s")
print(f"  growth of the wave k_m ends at t = {t_stop:.4e} s")
print(f"  its log gain from t until then = {gain:.2f}")
print(f"  critical wavelength ratio, time 16 t to t = {ratio_16:.4f}")
print(f"  critical wavelength for Ne = {Ne/10:.3f}: {lam_c_small:.4e} m")
print("all tests passed")
```

It prints:

```
Nonlinear steady-front test (D = 1, k = 1, dimensionless)
  v = 0.5, Ne = 0.1, G = 0.450
  Gamma = 0.0: s simulated 0.49990, formula 0.50000
  Gamma = 0.2: s simulated 0.24864, formula 0.24862
  Gamma = 0.7: s simulated -0.19007, formula -0.19002
Nonlinear decelerating-front test (D = 1, k = 1, dimensionless)
  N0 = 0.64, Ne = 0.1, Gamma = 0.045, gamma = 0.59281
  recession from t = 60 to 200: simulated 7.58338, formula 7.58338
  log gain from t = 75 to 130: simulated 0.4798, formula 0.4880
  end of growth: simulated t = 140.05, formula t = 140.57
Worked example, model alloy
  D = 1.0e-15 m^2/s, T = 1300 K, time t = 1.0e+05 s
  N0 = 0.20, Ne = 0.01
  sigma = 1.0 J/m^2, V_ox = 1.50e-05 m^3/mol
  supersaturation (N0-Ne)/(1-Ne) = 0.19192
  recession constant gamma = 0.12385
  diffusion length sqrt(D t) = 1.000e-05 m
  recession depth = 2.4770e-06 m
  recession speed v = 1.2385e-11 m/s
  solute gradient G = 1.2261e+04 1/m
  capillary length Gamma = 1.3878e-11 m
  Gamma from cylinder energy (radius 1e-06 m) = 1.3887e-11 m
  g = 1.4018e-11 m, g*k_c = 4.167e-04
  critical wavenumber k_c = 2.9724e+07 1/m
  critical wavelength = 2.1138e-07 m = 0.2114 um
  fastest wavenumber k_m = 1.7161e+07 1/m
  fastest wavelength = 3.6613e-07 m = 0.3661 um
  largest growth rate = 1.4170e-04 1/s
  e-folding time = 7.0574e+03 s = 1.960 h
  rate at k_m without capillarity = 2.1254e-04 1/s
  k_m^2 D t = 2.945e+04, s_m t = 14.17
  growth rate at wavelength 1.0e-07 m = -2.6977e-03 1/s
  growth rate at wavelength 2.0e-07 m = -4.5540e-05 1/s
  growth rate at wavelength 4.0e-07 m = 1.4020e-04 1/s
  growth rate at wavelength 1.0e-06 m = 7.4337e-05 1/s
  growth of the wave k_m ends at t = 9.0000e+05 s
  its log gain from t until then = 28.34
  critical wavelength ratio, time 16 t to t = 2.0000
  critical wavelength for Ne = 0.001: 6.5132e-08 m
all tests passed
```
